# Wavevector mesh for the harmonic heat capacity of silicon at 10 K: test program

```python
"""Wavevector mesh for the harmonic heat capacity of silicon at 10 K.
Result under test: an N x N x N mesh that skips the three acoustic modes at
the zone centre (Gamma) gives C_N = C - 3 kB/N^3 + (exponentially small in N),
so a relative error eps needs N = (3 kB/(eps C))^(1/3).
C: heat capacity per primitive cell (2 atoms), in units of kB in the code.
Model: Keating valence forces, bond constant ALPHA, angle constant BETA.
Fractional wavevector f: q = f1 b1 + f2 b2 + f3 b3 (reciprocal vectors b).
SI units inside; printed units are stated in each label."""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

KB, HBAR, PI = sc.k, sc.hbar, np.pi
A = 0.543e-9                     # cubic lattice constant, rough
ALPHA, BETA = 48.0, 14.0         # N/m, rough
MASS = 28.0855 * sc.atomic_mass
TEMP, EPS = 10.0, 0.01
VCELL = A**3 / 4
RHO = 8 * MASS / A**3
LATT = A / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
BOND = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5
CELL = np.array([[0, 0, 0], [-1, 0, 0], [0, -1, 0], [0, 0, -1]])
PAIRS = list(itertools.combinations(range(4), 2))


def frequencies(f):
    """Six angular frequencies at each fractional wavevector.
    The energy is a sum of squares of linear forms in the displacements."""
    out = []
    for part in np.array_split(f, max(1, len(f) // 8000)):
        p = np.exp(2j * PI * part @ CELL.T)
        form = np.zeros((len(part), 16, 6), complex)
        for k in range(4):
            form[:, k, :3] = -BOND[k]
            form[:, k, 3:] = p[:, k, None] * BOND[k]
        form[:, :4] *= np.sqrt(3 * ALPHA)
        for n, (j, k) in enumerate(PAIRS):
            mix = p[:, j, None] * BOND[k] + p[:, k, None] * BOND[j]
            both = BOND[j] + BOND[k]
            form[:, 4 + n, :3] = -both
            form[:, 4 + n, 3:] = mix
            form[:, 10 + n, :3] = mix.conj()
            form[:, 10 + n, 3:] = -both
        form[:, 4:] *= np.sqrt(0.75 * BETA)
        dyn = form.conj().transpose(0, 2, 1) @ form / MASS
        out.append(np.linalg.eigvalsh(dyn))
    return np.sqrt(np.maximum(np.concatenate(out), 0))


def mode_heat(x):
    """Heat capacity of one oscillator over kB, x = hbar omega/(kB T)."""
    y = np.clip(np.asarray(x) / 2, 1e-8, 300)
    return (y / np.sinh(y))**2


def gamma_mesh(n):
    """Frequencies and weights, Gamma acoustic modes removed; uses q <-> -q."""
    first = np.arange(n // 2 + 1)
    grid = np.array(np.meshgrid(first, np.arange(n), np.arange(n),
                                indexing="ij")).reshape(3, -1).T
    single = (grid[:, 0] == 0) | (2 * grid[:, 0] == n)
    om = frequencies(grid / n)
    om[0, :3] = np.inf
    return om, np.where(single, 1.0, 2.0) / n**3


def mesh_heat(mesh, t):
    om, w = mesh
    return float(w @ mode_heat(HBAR * om / (KB * t)).sum(axis=1))


def shifted_heat(n, t):
    g = (np.arange(n) + 0.5) / n
    f = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    return mode_heat(HBAR * frequencies(f) / (KB * t)).sum() / n**3


def gauss(n, top):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) * top / 2, w * top / 2


def octant(n):
    """Directions and weights; weights sum to 1 (average over directions)."""
    mu, wm = gauss(n, 1.0)
    ph, wp = gauss(n, PI / 2)
    m, p = np.meshgrid(mu, ph, indexing="ij")
    s = np.sqrt(1 - m**2)
    d = np.stack([s * np.cos(p), s * np.sin(p), m], -1).reshape(-1, 3)
    return d, np.outer(wm, wp).ravel() * 2 / PI


# Elastic constants of the Keating model and sound speeds
C11, C12 = (ALPHA + 3 * BETA) / A, (ALPHA - BETA) / A
C44 = 4 * ALPHA * BETA / (ALPHA + BETA) / A


def sound(d):
    d = np.atleast_2d(d)
    m = (C12 + C44) * d[:, :, None] * d[:, None, :]
    i = np.arange(3)
    m[:, i, i] = C44 + (C11 - C44) * d**2
    return np.sqrt(np.linalg.eigvalsh(m) / RHO)


def reference_heat(t, nang=16, nrad=60):
    """Infinite-mesh value: spherical quadrature about Gamma."""
    top = min(3**0.5 * PI / A, 60 * KB * t / (HBAR * 4500.0))
    q, wq = gauss(nrad, top)
    d, wd = octant(nang)
    f = (q[:, None, None] * d[None]).reshape(-1, 3) @ LATT.T / (2 * PI)
    c = mode_heat(HBAR * frequencies(f) / (KB * t)).sum(axis=1)
    return VCELL / (2 * PI**2) * ((wq * q**2) @ c.reshape(nrad, -1) @ wd)


def poisson_term(r, v, t):
    """Fourier term of one isotropic branch at distance r, over kB."""
    kap = KB * t / (HBAR * v)
    s = PI * kap * r
    csch2, coth = 1 / np.sinh(s)**2, 1 / np.tanh(s)
    j = PI**3 * csch2 * (s * (csch2 + 2 * coth**2) - 3 * coth)
    return VCELL * kap**3 * j / (2 * PI**2 * kap * r)


# Dynamical matrix against elasticity and the optical mode at Gamma
direction = np.array([0.36, 0.48, 0.8])
qsmall = 1e-3 * 2 * PI / A
slow = frequencies((qsmall * direction @ LATT.T / (2 * PI))[None])[0, :3]
assert np.allclose(slow / qsmall, sound(direction)[0], rtol=1e-4)
raman = frequencies(np.zeros((1, 3)))[0, -1]
assert abs(raman / np.sqrt(8 * (ALPHA + BETA) / MASS) - 1) < 1e-9

# Cubic law
dirs, wdir = octant(24)
inv3 = wdir @ sound(dirs)**-3.0


def debye_heat(t):
    return VCELL * 2 * PI**2 / 15 * (KB * t / HBAR)**3 * inv3.sum()


theta = (24 * PI**4 / 5 / debye_heat(1.0))**(1 / 3)
assert abs(reference_heat(1.0) / debye_heat(1.0) - 1) < 2e-3
c_ref = reference_heat(TEMP)
quad_shift = reference_heat(TEMP, 12, 44) / c_ref - 1
assert abs(quad_shift) < 1e-4

# Poisson terms: explicit mesh sum for an isotropic linear branch
v_iso, n_iso = 6000.0, 20
m = np.array(list(itertools.product(range(-25, 26), repeat=3)))
recip = 2 * PI * np.linalg.inv(LATT).T
qabs = np.linalg.norm(m @ recip, axis=1) / n_iso
direct = mode_heat(HBAR * v_iso * qabs / (KB * TEMP)).sum() / n_iso**3
direct -= VCELL * 2 * PI**2 / 15 * (KB * TEMP / (HBAR * v_iso))**3
near = np.array([x for x in itertools.product(range(-3, 4), repeat=3)
                 if any(x)])
radii = n_iso * np.linalg.norm(near @ LATT, axis=1)
series = poisson_term(radii, v_iso, TEMP).sum()
assert abs(direct / series - 1) < 1e-3

# Mesh rule, then direct check on both sides of the threshold
n_real = (3 / (EPS * c_ref))**(1 / 3)
n_debye = (5 / (8 * PI**4 * EPS))**(1 / 3) * theta / TEMP
n_need = int(np.ceil(n_real))
fine = gamma_mesh(n_need)
err_need = mesh_heat(fine, TEMP) / c_ref - 1
err_less = mesh_heat(gamma_mesh(n_need - 1), TEMP) / c_ref - 1
assert abs(err_need) <= EPS < abs(err_less)
lost = (c_ref - mesh_heat(fine, TEMP)) * n_need**3
assert abs(lost - 3) < 0.03

# Gamma skipped, kept, and half-shifted meshes
skip, keep, shift = {}, {}, {}
for n in list(range(10, 29)) + [32, 40]:
    c = mesh_heat(gamma_mesh(n), TEMP)
    skip[n], keep[n] = c / c_ref - 1, (c + 3 / n**3) / c_ref - 1
for n in range(6, 21):
    shift[n] = shifted_heat(n, TEMP) / c_ref - 1
n_keep = max(n for n in keep if abs(keep[n]) > EPS) + 1
n_shift = max(n for n in shift if abs(shift[n]) > EPS) + 1
assert n_keep < 28 and n_shift < 20
assert abs(keep[40]) < 2e-4 and abs(shift[16]) < 0.5 * abs(keep[16])
v110 = sound(np.array([1, 1, 0]) / 2**0.5)[0]
estimate = 12 * poisson_term(20 * A / 2**0.5, v110, TEMP).sum() / c_ref
assert 1 / 3 < keep[20] / estimate < 3
keep_need = (mesh_heat(fine, TEMP) + 3 / n_need**3) / c_ref - 1

# False exponential decay of the fixed mesh
om_min = fine[0].min()
t_gap = HBAR * om_min / KB
v111 = sound(np.ones(3) / 3**0.5)[0, 0]
t_gap_el = HBAR * v111 * 2 * PI * 3**0.5 / A / n_need / KB
assert abs(t_gap / t_gap_el - 1) < 0.01
x = t_gap / 0.5
assert abs(mesh_heat(fine, 0.5) * n_need**3 / (16 * x**2 * np.exp(-x)) - 1) < 0.01
slope = np.log(mesh_heat(fine, 0.505) / mesh_heat(fine, 0.495)) \
    / np.log(0.505 / 0.495)
assert abs(slope - (x - 2)) < 0.02 * x
n_gap = n_need * t_gap / TEMP
err_gap = 3 / (n_gap**3 * c_ref)

# Sizes of neglected effects
nu_x = frequencies(np.array([[0, 0.5, 0.5]]))[0, 0] / (2 * PI)
v_ta, q_x, om_x = np.sqrt(C44 / RHO), 2 * PI / A, 2 * PI * 4.5e12
inv_sat2 = 1 / om_x**2 - 1 / (v_ta * q_x)**2
kap = KB * TEMP / (HBAR * v_ta)


def flat_branch(u):
    w = v_ta * u * kap / np.sqrt(1 + (v_ta * u * kap)**2 * inv_sat2)
    return u**2 * mode_heat(HBAR * w / (KB * TEMP))


flat = quad(flat_branch, 0, q_x / kap, limit=200)[0] / (4 * PI**4 / 15)
share_ta = inv3[:2].sum() / inv3.sum()
c_flat = debye_heat(TEMP) * (1 - share_ta + share_ta * flat)
n_flat = (3 / (EPS * c_flat))**(1 / 3)
dop, m_dos = 1e25, 0.32 * sc.m_e
t_fermi = HBAR**2 / (2 * m_dos) * (3 * PI**2 * dop / 6)**(2 / 3) / KB
c_el = PI**2 / 2 * dop * VCELL * TEMP / t_fermi
expan = 1e-8
cp_cv = 9 * expan**2 * (C11 + 2 * C12) / 3 * VCELL * TEMP / KB

print(f"Inputs: a = {A*1e9:.3f} nm, alpha = {ALPHA:.0f}, beta = {BETA:.0f} N/m")
print(f"Mass {MASS/sc.atomic_mass:.3f} u, T = {TEMP:.0f} K, error goal {EPS*100:.0f} %")
print(f"C11, C12, C44 = {C11/1e9:.1f}, {C12/1e9:.1f}, {C44/1e9:.1f} GPa")
print("Sound speeds along [110]:", np.round(v110 / 1e3, 2), "km/s")
print(f"Transverse speed along [111] = {v111/1e3:.2f} km/s")
print(f"Model frequencies: optical Gamma {raman/2e12/PI:.2f}, TA at X {nu_x/1e12:.2f} THz")
print(f"Elastic Debye temperature = {theta:.1f} K")
print(f"C per cell at 10 K, Debye law = {debye_heat(TEMP):.4e} kB")
print(f"C per cell at 10 K, full model = {c_ref:.4e} kB")
print(f"C at 10 K, full model = {c_ref/2*sc.R*1e3:.3f} mJ/(mol K) per mole of atoms")
print(f"Shift of C on coarser spherical quadrature = {quad_shift*100:.1e} %")
print(f"Prefactor of Theta/T for the 1 % goal = {(5/(8*PI**4*EPS))**(1/3):.4f}")
print(f"N from Debye rule = {n_debye:.2f}, from full C = {n_real:.2f}")
print(f"Needed mesh, Gamma skipped: N = {n_need}")
print(f"Error at N = {n_need}: {err_need*100:.3f} %; at N = {n_need-1}: {err_less*100:.3f} %")
print(f"Missing heat capacity times N^3 = {lost:.4f} kB")
print(f"Periodic box edge N a/sqrt2 = {n_need*A/2**0.5*1e9:.1f} nm")
print("Errors at 10 K in %: N, Gamma skipped, Gamma kept")
for n in (12, 16, 20, 24, 28, 32, 40):
    print(f"  {n:3d} {skip[n]*100:9.3f} {keep[n]*100:9.4f}")
print(f"Gamma kept at N = {n_need}: error {keep_need*100:.1e} %")
print(f"Shift of Gamma-kept C, N = 40 to {n_need}: {(keep_need-keep[40])*100:.1e} %")
print("Half-shifted mesh errors in %:",
      ", ".join(f"N={n}: {shift[n]*100:.3f}" for n in (8, 12, 16, 20)))
print(f"1 % mesh: Gamma kept N = {n_keep}, half-shifted N = {n_shift}")
print(f"Poisson estimate, Gamma kept, N = 20: {estimate*100:.2f} %")
print(f"Isotropic test: mesh excess {direct:.5e}, Poisson sum {series:.5e} kB")
print(f"Fixed mesh N = {n_need}: lowest mode hbar*omega/kB = {t_gap:.2f} K")
print(f"  same from elastic constants = {t_gap_el:.2f} K")
print("T in K, true C in kB per cell, ratio skipped/true, ratio kept/true")
for t in (10.0, 5.0, 2.0, 1.0):
    true, c = reference_heat(t), mesh_heat(fine, t)
    print(f"  {t:4.0f} {true:.4e} {c/true:.3e} {(c+3/n_need**3)/true:.4f}")
print(f"Logarithmic slope of skipped mesh at 0.5 K = {slope:.2f} (cubic law: 3)")
print(f"Rule lowest mode = kB T: N = {n_gap:.1f}, error {err_gap*100:.2f} %")
print(f"Flatter TA (rough {om_x/2e12/PI:.1f} THz at X, one assumed branch shape): C/Debye = {c_flat/debye_heat(TEMP):.3f}")
print(f"  full model C/Debye = {c_ref/debye_heat(TEMP):.3f}; N with flatter TA = {n_flat:.1f}")
print(f"Doping {dop/1e6:.0e} cm^-3, rough mass {m_dos/sc.m_e:.2f} m_e, 6 valleys: T_F = {t_fermi:.0f} K")
print(f"  electronic C / lattice C at 10 K = {c_el/c_ref*100:.2f} %")
print(f"(Cp-Cv)/C for expansion below {expan:.0e} /K: under {cp_cv/c_ref*100:.1e} %")
print("finished without a failed check")
```

Running it gives:

```
Inputs: a = 0.543 nm, alpha = 48, beta = 14 N/m
Mass 28.085 u, T = 10 K, error goal 1 %
C11, C12, C44 = 165.7, 62.6, 79.8 GPa
Sound speeds along [110]: [4.7  5.85 9.12] km/s
Transverse speed along [111] = 5.12 km/s
Model frequencies: optical Gamma 16.41, TA at X 7.80 THz
Elastic Debye temperature = 647.9 K
C per cell at 10 K, Debye law = 1.7191e-03 kB
C per cell at 10 K, full model = 1.7376e-03 kB
C at 10 K, full model = 7.223 mJ/(mol K) per mole of atoms
Shift of C on coarser spherical quadrature = -1.9e-06 %
Prefactor of Theta/T for the 1 % goal = 0.8625
N from Debye rule = 55.88, from full C = 55.68
Needed mesh, Gamma skipped: N = 56
Error at N = 56: -0.983 %; at N = 55: -1.038 %
Missing heat capacity times N^3 = 3.0000 kB
Periodic box edge N a/sqrt2 = 21.5 nm
Errors at 10 K in %: N, Gamma skipped, Gamma kept
   12   -55.991   43.9256
   16   -32.179    9.9729
   20   -19.031    2.5511
   24   -11.814    0.6753
   28    -7.686    0.1789
   32    -5.222    0.0470
   40    -2.695    0.0032
Gamma kept at N = 56: error 1.4e-05 %
Shift of Gamma-kept C, N = 40 to 56: -3.2e-03 %
Half-shifted mesh errors in %: N=8: -6.806, N=12: -0.290, N=16: -0.044, N=20: -0.009
1 % mesh: Gamma kept N = 23, half-shifted N = 11
Poisson estimate, Gamma kept, N = 20: 2.03 %
Isotropic test: mesh excess 3.80318e-06, Poisson sum 3.80318e-06 kB
Fixed mesh N = 56: lowest mode hbar*omega/kB = 13.98 K
  same from elastic constants = 13.99 K
T in K, true C in kB per cell, ratio skipped/true, ratio kept/true
    10 1.7376e-03 9.902e-01 1.0000
     5 2.1544e-04 9.225e-01 1.0017
     2 1.3758e-05 3.632e-01 1.6048
     1 1.7193e-06 8.928e-03 9.9448
Logarithmic slope of skipped mesh at 0.5 K = 25.96 (cubic law: 3)
Rule lowest mode = kB T: N = 78.3, error 0.36 %
Flatter TA (rough 4.5 THz at X, one assumed branch shape): C/Debye = 1.140
  full model C/Debye = 1.011; N with flatter TA = 53.5
Doping 1e+19 cm^-3, rough mass 0.32 m_e, 6 valleys: T_F = 186 K
  electronic C / lattice C at 10 K = 6.12 %
(Cp-Cv)/C for expansion below 1e-08 /K: under 1.5e-04 %
finished without a failed check
```
